# Density of a Stellar Atmosphere from Its Last Resolved Balmer Line: verification in Python

```python
# Result under test: the last resolved Balmer line (upper level n) and the density N
# of static singly charged perturbers obey, for large n,
#     N = C n^(-15/2),  C = (3 f0)^(-3/2) / a0^3,  f0 = 2 pi (4/15)^(2/3).
# Merging: the outermost Stark components of n and n+1 meet in the Holtsmark
# normal field F0 = f0 N^(2/3).  Atomic units unless a name or label says otherwise.
# F: field; n1, n2: parabolic quantum numbers; beta = F/F0; kappa = sqrt(-2E).
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import eval_genlaguerre

a0_cm = sc.physical_constants["Bohr radius"][0] * 100
hartree_J = sc.physical_constants["Hartree energy"][0]
field_V_cm = sc.physical_constants["atomic unit of electric field"][0] / 100
f0 = 2 * np.pi * (4 / 15) ** (2 / 3)
C_au = (3 * f0) ** -1.5
C_cm3 = C_au / a0_cm**3


# ---- Linear Stark effect: diagonalize z within one shell, spherical basis ----
def shell_z_eigenvalues(n):
    x, w = np.polynomial.laguerre.laggauss(40)     # x = 2r/n, weight exp(-x)
    poly = []
    for l in range(n):
        p = x**l * eval_genlaguerre(n - l - 1, 2 * l + 1, x)
        poly.append(p / np.sqrt(np.sum(w * x**2 * p**2)))
    values = []
    for m in range(-(n - 1), n):
        ls = list(range(abs(m), n))
        z = np.zeros((len(ls), len(ls)))
        for i in range(1, len(ls)):
            l = ls[i]
            radial = n / 2 * np.sum(w * x**3 * poly[l] * poly[l - 1])
            angular = np.sqrt((l * l - m * m) / (4 * l * l - 1))
            z[i, i - 1] = z[i - 1, i] = radial * angular
        values.extend(np.linalg.eigvalsh(z))
    return np.sort(values)


for n in (2, 4, 6):
    found = shell_z_eigenvalues(n)
    expected = np.sort([1.5 * n * k for k in range(-(n - 1), n)
                        for _ in range(n - abs(k))])
    assert np.allclose(found, expected, atol=1e-8)
    rms = np.sqrt(np.mean(found**2))
    assert abs(rms - 1.5 * n * np.sqrt((n * n - 1) / 6)) < 1e-8


# ---- Level crossing from the separated equations, all orders in the field ----
def separation_constant(index, kappa, signed_field, size):
    i = np.arange(size + 2)
    y = np.diag(2.0 * i + 1) - np.diag(i[1:], 1) - np.diag(i[1:], -1)
    y2 = (y @ y)[:size, :size]
    h = np.diag(kappa * (i[:size] + 0.5)) + signed_field / (4 * kappa**2) * y2
    return np.linalg.eigvalsh(h)[index]


def level_energy(n1, n2, field, extra=15):
    n = n1 + n2 + 1
    size = n + extra

    def mismatch(kappa):
        return (separation_constant(n1, kappa, field, size)
                + separation_constant(n2, kappa, -field, size) - 1)
    kappa = brentq(mismatch, 0.85 / n, 1.15 / n, xtol=1e-15)
    return -kappa**2 / 2


def crossing_field(n, extra=15):
    def gap(scale):
        field = scale / (3 * n**5)
        return (level_energy(0, n, field, extra)
                - level_energy(n - 1, 0, field, extra))
    return brentq(gap, 0.7, 1.15, xtol=1e-9) / (3 * n**5)


n_last = 16
cross = {n: crossing_field(n) for n in (10, n_last, 20, 40, 80)}
for n, field in cross.items():
    linear_field = (2 * n + 1) / (6 * n**4 * (n + 1) ** 2)
    assert abs(field / linear_field - 1) < 2 / n**2   # neglected higher orders
assert abs(crossing_field(10, 11) / cross[10] - 1) < 1e-5   # basis convergence

# ---- Holtsmark field: characteristic integral and distribution ----


def small_x_integrand(t):                          # x = t^2 removes the root at 0
    x = t * t
    one_minus = x**2 / 6 - x**4 / 120 if x < 0.01 else 1 - np.sin(x) / x
    return 2 * one_minus / t**4


inner = quad(small_x_integrand, 0, 1)[0]
outer = 2 / 3 - quad(lambda x: x**-3.5, 1, np.inf, weight="sin", wvar=1)[0]
f0_from_integral = (2 * np.pi * (inner + outer)) ** (2 / 3)
assert abs(f0_from_integral - f0) < 1e-6


def holtsmark_density(beta):
    return 2 * beta / np.pi * quad(
        lambda x: x * np.sin(beta * x) * np.exp(-x**1.5), 0, 12, limit=200)[0]


def holtsmark_cumulative(beta):
    return 2 / np.pi * quad(
        lambda x: np.exp(-x**1.5) * (np.sin(beta * x) / x
                                     - beta * np.cos(beta * x)),
        0, 12, limit=200)[0]


beta_mode = minimize_scalar(lambda b: -holtsmark_density(b), bounds=(0.5, 3),
                            method="bounded").x
beta_median = brentq(lambda b: holtsmark_cumulative(b) - 0.5, 0.5, 5)

# Random ions at unit density in a sphere.  Ions outside it give many small
# contributions, added as a Gaussian field with their summed variance.
rng = np.random.default_rng(7)
ions = 400
radius = (3 * ions / (4 * np.pi)) ** (1 / 3)
samples = []
for _ in range(40):
    direction = rng.normal(size=(1000, ions, 3))
    direction /= np.linalg.norm(direction, axis=2, keepdims=True)
    r = radius * (1 - rng.random((1000, ions))) ** (1 / 3)
    total = np.sum(direction / r[:, :, None] ** 2, axis=1)
    total += rng.normal(size=(1000, 3)) * np.sqrt(4 * np.pi / (3 * radius))
    samples.append(np.linalg.norm(total, axis=1))
sampled_beta = np.concatenate(samples) / f0
for b in (1.0, beta_mode, beta_median, 4.0):
    # four standard errors of 40000 samples are at most 0.010
    assert abs(np.mean(sampled_beta < b) - holtsmark_cumulative(b)) < 0.010

# ---- Density law against densities from the numerical crossings ----
N_cross = {n: (field / f0_from_integral) ** 1.5 for n, field in cross.items()}
ratio = {n: N_cross[n] / (C_au * n**-7.5) for n in cross}
slope_low = np.log(N_cross[20] / N_cross[10]) / np.log(2)
slope_high = np.log(N_cross[80] / N_cross[40]) / np.log(2)
assert abs(slope_high + 7.5) < 0.06
assert abs(slope_high + 7.5) < abs(slope_low + 7.5)
limit_ratio = 2 * ratio[80] - ratio[40]            # removes the 1/n correction
assert abs(limit_ratio - 1) < 0.005
assert abs(80 * (1 - ratio[80]) - 9 / 4) < 0.15

# ---- Model stellar atmosphere ----
T = 10000.0
N = C_cm3 * n_last**-7.5
F_merge = 1 / (3 * n_last**5)
E_cross = level_energy(n_last - 1, 0, cross[n_last])
E_saddle = -2 * np.sqrt(cross[n_last])
assert E_cross < E_saddle
kT = sc.k * T / hartree_J
proton_mass = sc.m_p / sc.m_e
speed_ion = np.sqrt(8 * kT / (np.pi * (proton_mass + 1) / 2))
reduced_electron = (proton_mass + 1) / (proton_mass + 2)
speed_electron = np.sqrt(8 * kT / (np.pi * reduced_electron))
r_merge = F_merge**-0.5
static_ion = r_merge / speed_ion / (2 * n_last**3)
static_electron = r_merge / speed_electron / (2 * n_last**3)
assert abs(static_ion - np.sqrt(3 / n_last) / (2 * speed_ion)) < 1e-9 * static_ion
assert static_ion > 10
debye_cm = 100 * np.sqrt(sc.epsilon_0 * sc.k * T / (N * 1e6 * sc.e**2))
sphere_cm = (3 / (4 * np.pi * N)) ** (1 / 3)
rydberg_H = sc.Rydberg / (1 + sc.m_e / sc.m_p)


def balmer_nm(n):
    return 1e9 / (rydberg_H * (1 / 4 - 1 / n**2))


line_gap = balmer_nm(n_last) - balmer_nm(n_last + 1)
doppler = balmer_nm(n_last) * np.sqrt(
    8 * np.log(2) * sc.k * T / ((sc.m_p + sc.m_e) * sc.c**2))
assert doppler < 0.2 * line_gap

print(f"Normal-field coefficient f0: {f0:.4f} (dimensionless)")
print(f"f0 from quadrature: {f0_from_integral:.4f} (dimensionless)")
print(f"Most probable field / F0: {beta_mode:.3f}")
print(f"Median field / F0: {beta_median:.3f}")
print(f"Fraction of atoms with field above F0: {1-holtsmark_cumulative(1):.3f}")
print(f"Same fraction, random ions: {np.mean(sampled_beta > 1):.3f}")
print(f"Prefactor C a0^3: {C_au:.5f} (dimensionless)")
print(f"Prefactor C: {C_cm3:.3e} cm^-3")
print(f"log10(C / cm^-3): {np.log10(C_cm3):.2f}")
print(f"log10 C, most probable field: {np.log10(C_cm3*beta_mode**-1.5):.2f}")
print(f"log10 C, median field: {np.log10(C_cm3*beta_median**-1.5):.2f}")
print(f"log10 C, F0 and rms shift: {np.log10(C_cm3*6**0.75):.2f}")
print(f"Factor on C, most probable field: {beta_mode**-1.5:.3f}")
print(f"Factor on C, median field: {beta_median**-1.5:.3f}")
print(f"Factor on C, rms shift: {6**0.75:.2f}")
for n in cross:
    print(f"Crossing density / power law, n={n}: {ratio[n]:.4f}")
print(f"Local power, n=10 to 20: {slope_low:.3f}")
print(f"Local power, n=40 to 80: {slope_high:.3f}")
print(f"Extrapolated density ratio: {limit_ratio:.4f}")
print(f"Example last resolved upper level n: {n_last}")
print(f"Example temperature: {T:.0f} K")
print(f"Merging field 1/(3n^5): {F_merge:.3e} atomic units")
print(f"Merging field: {F_merge*field_V_cm:.0f} V/cm")
print(f"Perturber density N, power law: {N:.2e} cm^-3")
print(f"Perturber density N, power law: {N*1e6:.2e} m^-3")
print(f"Density from numerical crossing: {N_cross[n_last]/a0_cm**3:.2e} cm^-3")
print(f"Electron density, only ions static: {N:.2e} cm^-3")
print(f"Electron density, both static: {N/2:.2e} cm^-3")
print(f"Electron pressure, only ions static: {N*sc.k*1e7*T:.0f} dyn/cm^2")
print(f"Density factor if last n is 17, not 16: {(17/16)**-7.5:.3f}")
print(f"Density factor if last n is 15, not 16: {(15/16)**-7.5:.3f}")
print(f"Energy at crossing: {E_cross:.3e} hartree")
print(f"Saddle energy at crossing: {E_saddle:.3e} hartree")
print(f"Perturber distance at merging: {r_merge:.0f} bohr")
print(f"Mean relative speed, protons: {speed_ion:.5f} atomic units")
print(f"Mean relative speed, electrons: {speed_electron:.3f} atomic units")
print(f"Static parameter S, protons: {static_ion:.1f}")
print(f"Static parameter S, electrons: {static_electron:.2f}")
print(f"Ion-sphere radius: {sphere_cm:.2e} cm")
print(f"Electron Debye length: {debye_cm:.2e} cm")
print(f"Ion-sphere radius / Debye length: {sphere_cm/debye_cm:.2f}")
print(f"Vacuum wavelength of line 2-16: {balmer_nm(16):.2f} nm")
print(f"Vacuum wavelength of line 2-17: {balmer_nm(17):.2f} nm")
print(f"Gap between these lines: {line_gap:.3f} nm")
print(f"Thermal Doppler full width at half maximum: {doppler:.4f} nm")
for density in (1e13, 1e15, 1e17):
    print(f"Estimated n at N={density:.0e} cm^-3: {(C_cm3/density)**(2/15):.1f}")
print("OK")
```

It prints:

```
Normal-field coefficient f0: 2.6031 (dimensionless)
f0 from quadrature: 2.6031 (dimensionless)
Most probable field / F0: 1.608
Median field / F0: 2.148
Fraction of atoms with field above F0: 0.891
Same fraction, random ions: 0.890
Prefactor C a0^3: 0.04582 (dimensionless)
Prefactor C: 3.092e+23 cm^-3
log10(C / cm^-3): 23.49
log10 C, most probable field: 23.18
log10 C, median field: 22.99
log10 C, F0 and rms shift: 24.07
Factor on C, most probable field: 0.491
Factor on C, median field: 0.318
Factor on C, rms shift: 3.83
Crossing density / power law, n=10: 0.7978
Crossing density / power law, n=16: 0.8689
Crossing density / power law, n=20: 0.8938
Crossing density / power law, n=40: 0.9454
Crossing density / power law, n=80: 0.9723
Local power, n=10 to 20: -7.336
Local power, n=40 to 80: -7.460
Extrapolated density ratio: 0.9992
Example last resolved upper level n: 16
Example temperature: 10000 K
Merging field 1/(3n^5): 3.179e-07 atomic units
Merging field: 1635 V/cm
Perturber density N, power law: 2.88e+14 cm^-3
Perturber density N, power law: 2.88e+20 m^-3
Density from numerical crossing: 2.50e+14 cm^-3
Electron density, only ions static: 2.88e+14 cm^-3
Electron density, both static: 1.44e+14 cm^-3
Electron pressure, only ions static: 398 dyn/cm^2
Density factor if last n is 17, not 16: 0.635
Density factor if last n is 15, not 16: 1.623
Energy at crossing: -1.850e-03 hartree
Saddle energy at crossing: -1.076e-03 hartree
Perturber distance at merging: 1774 bohr
Mean relative speed, protons: 0.00937 atomic units
Mean relative speed, electrons: 0.284 atomic units
Static parameter S, protons: 23.1
Static parameter S, electrons: 0.76
Ion-sphere radius: 9.39e-06 cm
Electron Debye length: 4.07e-05 cm
Ion-sphere radius / Debye length: 0.23
Vacuum wavelength of line 2-16: 370.49 nm
Vacuum wavelength of line 2-17: 369.82 nm
Gap between these lines: 0.670 nm
Thermal Doppler full width at half maximum: 0.0264 nm
Estimated n at N=1e+13 cm^-3: 25.0
Estimated n at N=1e+15 cm^-3: 13.6
Estimated n at N=1e+17 cm^-3: 7.3
OK
```
